# Why a Sparse chi0 Does Not Make RPA Energies Linear Scaling

**Q:** I want RPA correlation energies for long insulating chains. In a local basis the non-interacting response $\chi_0$ is sparse: the number of significant elements per row stays fixed as the system grows. So the whole RPA energy should be linear scaling. What could spoil that?

**A:** Write down what has to be evaluated and ask which matrix enters it. For a closed shell, in atomic units,

$$E_c=\frac{1}{2\pi}\int_0^\infty d\omega\,\mathrm{Tr}\left[\ln(1-\chi_0 v)+\chi_0 v\right],\qquad \chi_0=\chi_0(i\omega).$$

This is direct RPA, without exchange in the response. Here $v$ is the Coulomb matrix. With real orbitals $\psi_i$ (occupied), $\psi_a$ (empty) and gaps $\epsilon_{ia}=\epsilon_a-\epsilon_i$,

$$\chi_{0,rs}(i\omega)=-4\sum_{ia}\frac{\epsilon_{ia}}{\epsilon_{ia}^2+\omega^2}\,P_{r,ia}P_{s,ia},\qquad P_{r,ia}=\psi_i(r)\psi_a(r).$$

One factor 2 is spin; the other comes from adding the resonant and antiresonant terms, $1/(\epsilon+i\omega)+1/(\epsilon-i\omega)=2\epsilon/(\epsilon^2+\omega^2)$.

The second term in the trace supports you. Since $\mathrm{Tr}\,\chi_0v=\sum_{rs}\chi_{0,rs}v_{sr}$, it needs $v$ only where $\chi_0$ is nonzero, so its cost is linear. The first term is $\mathrm{Tr}\ln(1-\chi_0v)=\ln\det(1-\chi_0v)$. It depends on the product, not on $\chi_0$ alone.

**Q:** Before we argue about cost, can you show that these factors are right?

**A:** Integrate over frequency analytically. Let $\epsilon$ be the diagonal matrix of gaps, $K=P^TvP$ and $G=\epsilon/(\epsilon^2+\omega^2)$, so that $\chi_0=-4PGP^T$. The identity $\det(1+XY)=\det(1+YX)$ gives

$$\det(1-\chi_0v)=\det(1+4GK)=\frac{\det(\epsilon^2+\omega^2+4\epsilon K)}{\det(\epsilon^2+\omega^2)}.$$

A similarity transformation with $\epsilon^{1/2}$ turns $\epsilon^2+4\epsilon K$ into the symmetric matrix $\epsilon^2+4\epsilon^{1/2}K\epsilon^{1/2}$. Call its eigenvalues $\Omega_n^2$. Because $\int_0^\infty d\omega\,\ln[(\Omega^2+\omega^2)/(\epsilon^2+\omega^2)]=\pi(\Omega-\epsilon)$, the logarithm contributes $\pi(\sum_n\Omega_n-\sum_p\epsilon_p)$, with $p$ running over the pairs $ia$. The trace term is $-\sum_p4\epsilon_pK_{pp}/(\epsilon_p^2+\omega^2)$, whose integral is $-2\pi\sum_pK_{pp}$. Dividing by $2\pi$,

$$E_c=\frac12\left[\sum_n\Omega_n-\sum_p(\epsilon_p+2K_{pp})\right].$$

As a model take a half-filled chain with alternating hoppings $T_1=0.20$ and $T_2=0.05$ hartree, two sites per cell, spacing $D=2$ bohr, and $v=1/\sqrt{R^2+a^2}$ with $a=2$ bohr. For 24 sites the frequency integral and the last formula both give $-0.125454$ hartree, or $-3.4138$ eV. This is the RPA energy of a model, not of a material.

**Q:** Good. But $\chi_0$ multiplies $v$. Surely a sparse factor makes the product sparse?

**A:** Try the case most favourable to you: two dimers with no hopping between them. On each dimer the orbitals are $(1,\pm1)/\sqrt2$, their product is $(\tfrac12,-\tfrac12)$, and the gap is $2T_1$. At $\omega=0$ each dimer therefore has the block

$$-\frac{4}{2T_1}\cdot\frac14\begin{pmatrix}1&-1\\-1&1\end{pmatrix}=-q\begin{pmatrix}1&-1\\-1&1\end{pmatrix},\qquad q=\frac{1}{2T_1}=2.5\ \text{hartree}^{-1}.$$

Nothing in $\chi_0$ connects the dimers. Now compute the element of the product between site 1, on the first dimer, and site 3, on the second:

$$(\chi_0v)_{13}=-q(v_{13}-v_{23})=-2.5\,(0.2236-0.3536)=0.325.$$

That is hardly smaller than the diagonal element, $-2.5\,(0.5000-0.3536)=-0.366$. The response is local, but the potential that drives it comes from charges anywhere. A row of $\chi_0v$ describes how one site responds to a charge placed on each other site.

**Q:** The two terms nearly cancel at large distance, though. Doesn't the product become sparse after all?

**A:** It decays, but slowly. Orthogonality gives $\sum_s\psi_i(s)\psi_a(s)=0$, so each row of $\chi_0$ sums to zero: a uniform potential moves no charge. Expand the potential of a distant charge at $s$ about site $r$. The constant term drops out, and with $R=|x_r-x_s|$ the next one leaves

$$(\chi_0v)_{rs}\simeq\left.\frac{\partial v}{\partial x}\right|_{x_r-x_s}\sum_k\chi_{0,rk}(x_k-x_r)\propto\frac{1}{R^2}.$$

This needs a nonzero first moment of the row. Where the site is an inversion centre, as in a chain with alternating site energies and uniform hopping, the moment vanishes and the decay is $R^{-3}$. In the coupled dimerized chain the measured decay exponent is 2.007. For $N=1024$ sites, dropping elements below $10^{-10}$ leaves about 28 nonzeros per row in $\chi_0$, none farther than 17 sites from the diagonal. The same threshold leaves $1-\chi_0v$ completely filled.

A fixed threshold would win eventually. For uncoupled dimers the elements are about $qD/R^2=5/R^2$ with $R$ in bohr, which reaches $10^{-10}$ at $R\approx2\times10^5$ bohr, or some $10^5$ sites. That is far beyond the sizes where you hoped to profit, but $10^{-10}$ is much tighter than the energy needs. For the coupled chain with 768 sites at $\omega=0$, dropping elements of $1-\chi_0v$ below $10^{-3}$ or $10^{-4}$ leaves half bandwidths of 37 and 116 sites and changes $\ln\det$ by only 1 to $2\times10^{-9}$ per site. The counts that follow are for the matrix kept down to $10^{-10}$; truncation is taken up again near the end.

**Q:** So the matrix is dense. What does that cost?

**A:** In ordinary elimination, step $k$ updates a block of $(N-k)^2$ elements with one multiplication each. The sum is

$$\sum_{k=1}^{N}(N-k)^2=\frac{(N-1)N(2N-1)}{6}\simeq\frac{N^3}{3}$$

per frequency. Even forming $\chi_0v$ takes about $28N^2$ multiplications, and storing it takes $N^2$ numbers, so if the full matrix is kept, linear scaling is lost before elimination begins. The number of frequencies adds no further power of $N$ if the gaps stay in a fixed interval away from zero and the error per site is held fixed.

**Q:** How do you know that $v$ is to blame, and not some fill-in that elimination would produce for $\chi_0$ anyway?

**A:** Replace $v$ by a contact interaction $U\cdot1$, with $U=0.5$ hartree, the on-site value of $v$. Then $1-U\chi_0$ has the pattern of $\chi_0$ plus the diagonal. With half bandwidth $b=17$ and pivots taken on the diagonal, each step costs at most $b^2=289$ multiplications, so the total is linear. Counting from the nonzeros of the computed triangular factors:

| $N$ | Coulomb | contact |
|---|---|---|
| 256 | $5.56\times10^6$ | $5.17\times10^4$ |
| 512 | $4.46\times10^7$ | $1.06\times10^5$ |
| 1024 | $3.57\times10^8$ | $2.13\times10^5$ |

The last doubling gives growth exponents of 3.00 and 1.02. The response is the same in both columns; the interaction alone has changed. With plain elimination on a chain and every element kept down to $10^{-10}$, your argument from the sparsity of $\chi_0$ holds for a short-ranged interaction and fails for the Coulomb one; to regain linear cost there, the product must be truncated and the error of that truncation controlled. These counts are for $\omega=0$, and $\chi_0$ for long chains was assembled by repeating the interior rows of a 128-site chain. At 256 sites its largest element error against a direct calculation is $10^{-10}$ hartree$^{-1}$.

**Q:** Then the log-determinant is cubic unless I use an iterative or a hierarchical method?

**A:** That overstates it. Cubic is the cost of one algorithm, dense elimination, not a lower bound set by density. The two methods you name do avoid it, and so do others. The routes discussed here each exploit some structure beyond the sparsity of $\chi_0$.

**Q:** Start with the iterative one. A log-determinant isn't a linear system. What do you iterate?

**A:** First make the matrix symmetric without losing fast products. On the chain $v$ depends only on distance. Place its values on a ring of $2N$ sites, using the shorter way round. The ring matrix $C$ is diagonal in Fourier space, and its eigenvalues are non-negative here, to rounding. If $S$ selects the first $N$ sites, then $R=SC^{1/2}$ obeys $RR^T=SCS^T=v$. Hence

$$\det(1-\chi_0v)=\det(1+B),\qquad B=-R^T\chi_0R\ge0,\qquad \mathrm{Tr}\,B=-\mathrm{Tr}\,\chi_0v.$$

The integrand becomes $\mathrm{Tr}\,f(B)$ with $f(x)=\ln(1+x)-x$. Multiplying a vector by $B$ takes Fourier transforms, of order $N\ln N$, and one sparse product.

Now draw $z$ with independent entries $\pm1$. The mean of $z_iz_j$ is $\delta_{ij}$, so the mean of $z^Tf(B)z$ is $\mathrm{Tr}\,f(B)$. For each $z$, $m$ Lanczos steps starting from $q_1=z/|z|$ build an orthonormal basis $Q$ and a small tridiagonal $T=Q^TBQ$, and

$$z^Tf(B)z\simeq|z|^2\,e_1^Tf(T)e_1,\qquad |z|^2=2N.$$

This is exact for polynomials up to degree $2m-1$. The reason is that $B^jq_1=QT^je_1$ for $j\le m-1$; put such a vector on each side of one more factor $B$. For general $f$ the error is then at most $2|z|^2$ times the error of the best polynomial of that degree on the interval holding the spectrum of $B$.

**Q:** But the largest eigenvalue of $v$ grows with the system. Won't the number of steps grow too?

**A:** It is the spectrum of $-\chi_0v$ that counts. From 256 to 1024 sites the top eigenvalue of $v$ rises from 5.32 to 6.70 hartree, while that of $-\chi_0v$ stays at 0.956. The growing part of $v$ belongs to nearly uniform vectors, and $\chi_0$ suppresses those because its rows sum to zero. Going from 6 to 12 steps changes the result for one probe by a relative $4\times10^{-10}$ at 256 sites and $5\times10^{-10}$ at 8192. If the gap closes, small denominators enter $\chi_0$ and this bound can no longer be relied on.

**Q:** And the random noise?

**A:** Write $z^Tfz=\sum_if_{ii}+2\sum_{i<j}f_{ij}z_iz_j$. The products $z_iz_j$ for different pairs are uncorrelated and have unit variance, so

$$\mathrm{Var}(z^Tfz)=4\sum_{i<j}f_{ij}^2\le2\,\mathrm{Tr}\,f(B)^2\le2N\max f^2.$$

The last step holds because $B$ has at most $N$ nonzero eigenvalues and $f(0)=0$. With $M$ probes the standard error of the total is at most of order $\sqrt{N/M}$. At fixed error per site, $M$ need not grow and the cost is of order $N\ln N$. At fixed error of the total, this bound asks for $M\propto N$, and the cost becomes $N^2\ln N$. "Linear scaling" therefore has to say which error is held fixed.

For 2048 sites, 40 probes give $-198.7\pm1.1$ for the integrand; dense algebra gives $-199.1$. The standard error is 0.55% of the value. That may do for an energy per site, but not for a small difference between two large systems.

**Q:** I would prefer something deterministic. What does a hierarchical method use?

**A:** It uses the smoothness of $v$ between separated regions. Cut the chain in two and write

$$A=1-\chi_0v=\begin{pmatrix}A_{11}&U_1V_1^T\\U_2V_2^T&A_{22}\end{pmatrix},$$

where the factors $U$ and $V$ have few columns. To see why few suffice, keep the 16 sites of the far half nearest the cut exactly, as 16 columns, and divide the rest into panels running from distance $s$ to $2s$ from the cut, with $s=16,32,64,\dots$ sites; such a panel has its centre at $3s/2$ and half-width $s/2$. Seen from the other half, $1/\sqrt{R^2+a^2}$ is smooth on each panel: measured from the panel's centre in units of its half-width, the nearest singularity has a real part of at least 3 in magnitude. Chebyshev interpolation with $p$ nodes then converges as $(3+\sqrt8)^{-p}\approx5.8^{-p}$, and 12 nodes give a factor near $10^{-9}$. The number of panels grows as $\ln N$. The elements of $\chi_0$ that cross the cut add at most 17 columns.

Factor out the diagonal blocks:

$$A=\begin{pmatrix}A_{11}&0\\0&A_{22}\end{pmatrix}(1+WZ^T),$$

$$W=\begin{pmatrix}A_{11}^{-1}U_1&0\\0&A_{22}^{-1}U_2\end{pmatrix},\qquad Z^T=\begin{pmatrix}0&V_1^T\\V_2^T&0\end{pmatrix}.$$

Multiplying out restores the off-diagonal blocks. The determinant identity used earlier gives

$$\ln\det A=\ln\det A_{11}+\ln\det A_{22}+\ln\det(1+Z^TW),$$

and the last matrix is only as large as the two ranks together. Each half is treated in the same way until the blocks have 64 sites. The solutions $A_{11}^{-1}U_1$ use the same factors: if $y$ solves the block-diagonal system for a right-hand side, the full solution is $y-W(1+Z^TW)^{-1}Z^Ty$.

**Q:** Does it pay?

**A:** For 2048 sites it gives $\ln\det A=580.12328$, equal to the dense value at that precision. The largest rank is 17 at 2048 sites, 18 at 4096 and 19 at 8192. The work at 8192 sites is $3.6\times10^9$ multiplications, against $N^3/3=1.8\times10^{11}$ for dense elimination, a factor of about 50. At 2048 sites the factor is only about 5. The growth exponent over the last doubling is 1.32: well below cubic, but not linear, as logarithms from the number of levels and panels lead one to expect. The work is tallied from the actual block sizes and ranks, with estimated charges for the small orthogonalizations and singular-value decompositions.

Do not carry this exponent over to three dimensions. There a cut through the system exposes about $N^{2/3}$ sites, and the ranks in this simple recursion can grow in proportion. Eliminating one matrix of that size already costs of order $N^2$.

**Q:** You said there were other ways out. What is left if I neither iterate nor compress?

**A:** The inverse of the Coulomb matrix can be sparse even though the matrix is dense. In three dimensions the potential obeys $-\nabla^2\phi=4\pi\rho$. On a grid of spacing $h$, a charge $Q$ at one point has density $Q/h^3$, so

$$\frac{6\phi_0-\sum_{\text{nn}}\phi}{h^2}=\frac{4\pi Q}{h^3}\quad\Rightarrow\quad Q=\frac{h}{4\pi}\Big(6\phi_0-\sum_{\text{nn}}\phi\Big),$$

where the sum runs over nearest neighbours. The matrix taking potentials to charges is $v^{-1}$, with at most seven elements per row. Since $1-\chi_0v=(v^{-1}-\chi_0)v$,

$$\ln\det(1-\chi_0v)=\ln\det(v^{-1}-\chi_0)-\ln\det v^{-1}.$$

Both matrices on the right are sparse, and the second does not depend on frequency.

For a cube of $m^3=N$ points numbered plane by plane, and a $\chi_0$ that reaches no farther than one plane, the half bandwidth is of order $m^2$ and always below $2m^2$. Elimination costs of order $m^4$ per step, in total of order $N\,m^4=N^{7/3}$.

I checked this with uncoupled dimers on a grid with $h=2$ bohr and zero potential at the walls. This $v$ is the Coulomb interaction in a grounded box, not in free space. At 512 points $v$ is completely filled, its inverse has 6.25 nonzeros per row, and both routes give $450.806433$ for the log-determinant. From 512 to 4096 points the work grows from $1.78\times10^6$ to $2.47\times10^8$ multiplications, an exponent of 2.37, close to $7/3$. Dense elimination at 4096 points would take $2.3\times10^{10}$. So a direct method, with neither iteration nor hierarchy, is already below cubic.

**Q:** Could I simply cut off $v$ at some distance? The correlation between distant parts of an insulator should be weak.

**A:** The physics is right, but the cut has to respect it. Take uncoupled dimers again, with $u=(1,-1)$ on each cell. Then $\det(1-\chi_0v)=\det(1+qM)$, where $M_{cd}=u_c^Tvu_d$ is the interaction of two cell dipoles. For cells a distance $R$ apart,

$$M_{cd}=2v(R)-v(R+D)-v(R-D)\simeq-D^2v''(R)\simeq-\frac{2D^2}{R^3}.$$

The off-diagonal part of $M$ has no trace, so to leading order it enters $\ln\det$ quadratically. A pair of cells then contributes in proportion to $R^{-6}$. Dropping $v$ between cells more than $m$ apart costs, per cell,

$$\sum_{n>m}n^{-6}\sim\frac{m^{-5}}{5}$$

up to a constant. In three dimensions the same sum, with $R^2dR$ for the number of cells, falls as the inverse cube of the cutoff. On the chain, with $m$ fixed, the matrix is banded and the cost is linear at fixed error per cell. In three dimensions the half bandwidth still grows as $N^{2/3}$, and plain elimination costs $N^{7/3}$ as above.

For 128 cells at $\omega=0$ the errors per cell in the integrand are:

| cut $m$ | uncoupled | coupled |
|---|---|---|
| 8 | $3.1\times10^{-7}$ | $9.4\times10^{-6}$ |
| 16 | $9.2\times10^{-9}$ | $2.3\times10^{-6}$ |
| 32 | $2.4\times10^{-10}$ | $5.1\times10^{-7}$ |

The uncoupled errors fall with an exponent of 5.09 from 8 to 16 cells and 5.3 from 16 to 32, near the asymptotic value 5 derived for an infinite chain.

**Q:** The coupled column is much worse. Why, if both chains are insulators?

**A:** Doubling the cut reduces those errors only by factors of 4.1 and 4.6, so they fall roughly as $m^{-2}$. My explanation is a conjecture, not something these numbers prove. With hopping between cells, a transition can place a small positive charge in one cell and a negative one in the next. A sharp cut may keep the interaction of a distant charge with one of them and drop it with the other. The neutral combination is then broken, a spurious term of order $1/R$ appears, and its square gives $R^{-2}$.

If that is right, the remedy is to discard interactions between whole neutral transitions, not between sites. Cutting the product instead of $v$ also works here: dropping elements of $\chi_0v$ between cells more than $m$ apart, in a coupled chain of 384 cells at $\omega=0$, gives errors per cell of $1.2\times10^{-7}$, $3.4\times10^{-9}$ and $8.3\times10^{-11}$ for $m=8,16,32$, roughly $m^{-5}$, with a banded matrix. In either case, the weak distant correlation of an insulator does not license an arbitrary truncation of $v$.

**Q:** Then what may I claim if my code builds $\chi_0$ in linear time?

**A:** That the response is built in linear time. For the energy, name the method used for the log-determinant, the structure it relies on, and the error you hold fixed. If the method is dense elimination, the energy is cubic however sparse $\chi_0$ may be. The cubic step may still be cheap at moderate $N$, so a timing there can look linear without being so. The numerical output below gives the counts and errors to more digits.

## Numbers as computed

```
hoppings T1, T2: 0.20, 0.05 hartree
spacing, softening: 2.0, 2.0 bohr
smallest orbital gap, 24 sites: 0.3037 hartree
E_c, 24 sites, frequency integral: -0.12545354 hartree
E_c, 24 sites, plasmon formula: -0.12545354 hartree
E_c, 24 sites, converted: -3.41376 eV
two dimers, q = 1/(2 T1): 2.500 1/hartree
two dimers, chi0 row 1 (1/hartree): -2.5000 2.5000 0.0000 0.0000
two dimers, v row 1 (hartree): 0.5000 0.3536 0.2236 0.1581
two dimers, chi0 v row 1 (no unit): -0.3661 0.3661 0.3249 0.1637
drop tolerance for matrix elements: 1e-10
half bandwidth of chi0: 17 sites
largest error of assembled chi0, 256 sites: 9.6e-11 1/hartree
N=256: nonzeros per row chi0 27.2, filled part of 1-chi0 v 1.0000
N=256: LU multiplications Coulomb 5.560e+06, contact 5.170e+04
N=256: top eigenvalue -chi0 v 0.9563, v 5.315 hartree
N=512: nonzeros per row chi0 27.6, filled part of 1-chi0 v 1.0000
N=512: LU multiplications Coulomb 4.461e+07, contact 1.056e+05
N=512: top eigenvalue -chi0 v 0.9563, v 6.007 hartree
N=1024: nonzeros per row chi0 27.8, filled part of 1-chi0 v 1.0000
N=1024: LU multiplications Coulomb 3.574e+08, contact 2.134e+05
N=1024: top eigenvalue -chi0 v 0.9563, v 6.700 hartree
growth exponent of LU work: Coulomb 3.002, contact 1.015
decay exponent of chi0 v with distance: 2.007
N=2048: hierarchical ln det 580.123281, work 5.685e+08, largest rank 17
N=4096: hierarchical ln det 1160.261467, work 1.445e+09, largest rank 18
N=8192: hierarchical ln det 2320.537837, work 3.598e+09, largest rank 19
N=2048: dense ln det 580.123281
growth exponent of hierarchical work, last doubling: 1.316
N=8192: dense elimination estimate N^3/3: 1.833e+11 multiplications
N=256: relative change from 6 to 12 Lanczos steps: 4.2e-10
N=8192: relative change from 6 to 12 Lanczos steps: 4.9e-10
N=2048: Tr[ln(1-chi0 v)+chi0 v] dense -199.1060
N=2048: same, 40 random probes -198.7023, standard error 1.1017
3D grid, 512 points: filled part of v 1.0000, nonzeros per row of inverse 6.25
3D grid, 512 points: ln det dense 450.80643323, sparse 450.80643323
3D grid: LU multiplications 512 points 1.780e+06, 4096 points 2.471e+08
3D grid: growth exponent in number of points 2.372
uncoupled cells, error per cell of w=0 integrand, cut 8, 16, 32 cells: 3.14e-07 9.23e-09 2.36e-10
coupled cells, error per cell of w=0 integrand, cut 8, 16, 32 cells: 9.42e-06 2.31e-06 5.05e-07
uncoupled cells: decay exponent of cutoff error, 8 to 16 cells: 5.088
```
